Fitting Cubic Landau Coefficients: Why Eighth Order Needs Off-Axis Information

Energy-polarization curves of a model ferroelectric along [100], [110] and [111] are fitted with an eighth-order Landau polynomial. The rms residual is 0.015 J/cm³, below the 0.02 J/cm³ noise put into the data. Yet one fitted coefficient is +11.2 J/cm³ where the generating value is −8, and the fit predicts a tetragonal ground state where the generating potential has a monoclinic one. Adding a curve along [113] gives −8.0 and the correct ground state. The first three curves were not too noisy: they contain no information about one combination of coefficients.

**A plane example by hand**

Let P0 = 30 uC/cm² and p = P/P0. Confine p to a plane containing two cubic axes, and write u = px², v = py². Inversion and the mirror planes leave even powers of each component, and the fourfold axis makes u and v interchangeable. The eighth-order part of the energy density is therefore

g = a1111(u⁴ + v⁴) + a1112(u³v + uv³) + a1122 u²v².

Since p is dimensionless, each coefficient is in J/cm³. Take a1111 = 2, a1112 = −8, a1122 = 44. Along a fixed direction, g = D p⁸, where D is g evaluated at u + v = 1. For [100], u = 1 and v = 0; for [110], u = v = 1/2. Hence

D100 = a1111 = 2,
D110 = a1111/8 + a1112/8 + a1122/16 = 0.25 − 1 + 2.75 = 2.

Now invert these numbers as if the coefficients were unknown. The first gives a1111 = 2. Multiplying the second by 16 gives

2a1112 + a1122 = 16D110 − 2D100 = 28.

Nothing separates the two terms on the left. Raising a1112 by 1 and lowering a1122 by 2 adds

u³v + uv³ − 2u²v² = uv(u − v)²,

which vanishes on both directions. More amplitudes along them cannot help.

A direction between them can. For [210], u = 0.8 and v = 0.2, so u⁴ + v⁴ = 0.4112, u³v + uv³ = 0.1088 and u²v² = 0.0256. The curve has

D210 = 2(0.4112) − 8(0.1088) + 44(0.0256) = 1.0784.

Using the known sum 28 but setting a1112 = 0 would give

D0 = 2(0.4112) + 28(0.0256) = 1.5392.

The difference, −0.4608, must come from a1112 times uv(u − v)² = 0.16 × 0.36 = 0.0576. Thus a1112 = −0.4608/0.0576 = −8, and a1122 = 28 + 16 = 44.

**The full cubic polynomial**

In three dimensions add w = pz² and let s = u + v + w = |p|². The energy density of a uniformly polarized m-3m crystal, measured from p = 0, is

f = a1 s
 + a11 Σu² + a12 Σuv
 + a111 Σu³ + a112 Σu²(v + w) + a123 uvw
 + a1111 Σu⁴ + a1112 Σu³(v + w) + a1122 Σu²v² + a1123 uvw s.

Sums run over the distinct terms obtained by permuting u, v, w; Σuv has three terms. There are 1, 2, 3 and 4 invariants at orders 2, 4, 6 and 8.

Two conditions on the data matter from the start. The whole vector P must be prescribed at each point, and all curves must refer to the same mechanical state: all stress-free, or all clamped at the same cubic cell.

Along a unit direction n,

f = A p² + B p⁴ + C p⁶ + D p⁸.

A = a1 is common to all directions. The other numbers follow by inserting (u,v,w) = (1,0,0), (1/2,1/2,0) and (1/3,1/3,1/3). At fourth order,

B100 = a11,
B110 = a11/2 + a12/4,
B111 = (a11 + a12)/3.

The first two give a11 = B100 and a12 = 4B110 − 2B100. The third is then a check on the data: 3B111 = 4B110 − B100.

At sixth order,

C100 = a111,
C110 = (a111 + a112)/4,
C111 = a111/9 + 2a112/9 + a123/27.

The second line gives a112 = 4C110 − C100. Multiplying the third by 27 and substituting,

a123 = 27C111 − 3C100 − 6(4C110 − C100)
 = 27C111 − 24C110 + 3C100.

Three directions meet three unknowns, so a sixth-order model is determined, provided the radial powers can be separated.

At eighth order, D100 and D110 are as in the plane, and

D111 = (a1111 + 2a1112 + a1122 + a1123)/27.

Substituting a1111 = D100 and 2a1112 + a1122 = 16D110 − 2D100,

a1123 = 27D111 − 16D110 + D100.

So a1111, a1123 and the sum 2a1112 + a1122 are fixed, and the split of that sum is free. The ten coefficients have rank 9.

**How many amplitudes are needed**

On a ray, f/s is a polynomial in s, of degree 2 for a sixth-order model and degree 3 for an eighth-order one. Three, respectively four, distinct nonzero amplitudes determine it.

If all curves share the same amplitudes, these numbers are also necessary. With two shells s1 and s2, the isotropic polynomial s(s − s1)(s − s2) belongs to the sixth-order model and vanishes at every data point. The rank is then 5 instead of 6. With three shells, s(s − s1)(s − s2)(s − s3) does the same at eighth order, and even four directions give rank 9.

Unequal sampling can be leaner. For sixth order, three points on [100] give A, B100 and C100. On [110] A is known, so two points suffice. On [111] A and B111 are known, so one suffices: six points for six unknowns. For eighth order the same argument gives 4 + 3 + 2 points on the axes and one on a fourth direction. Such minimal sets leave nothing over to reveal bad data.

**The invisible polynomial**

A change of coefficients that leaves the three curves alone must have δa1111 = 0, 2δa1112 + δa1122 = 0 and, from D111, δa1123 = 0. It is a multiple of (0, 1, −2, 0), that is, of

N = Σu³(v + w) − 2Σu²v²
 = uv(u − v)² + vw(v − w)² + wu(w − u)².

No term is negative, so N = 0 requires each pair of squares to be equal or to contain a zero. All nonzero squares must then be equal, which describes the families of [100], [110] and [111] and nothing else. Any other direction therefore completes the fit.

To see how, write Σu³(v + w) = N + 2Σu²v² in the eighth-order energy:

g = a1112 N + a1111 Σu⁴ + (2a1112 + a1122) Σu²v² + a1123 uvw s.

Everything after the first term is known from the axes. Calling its value on the unit direction D0(n),

a1112 = [D(n) − D0(n)]/N(n).

If the axis data are held fixed, an error δD in the fourth curve's eighth-order number produces an error δD/N(n). This makes the maximum of N of interest. On the unit sphere set q = uv + vw + wu and r = uvw. Because u² + v² = 1 − 2q − w²,

Σu³(v + w) = Σuv(u² + v²) = q(1 − 2q) − r,
Σu²v² = q² − 2r,
N = q − 4q² + 3r.

At fixed q, N grows with r. The squares are the roots of x³ − x² + qx − r = 0. Raising r lowers this cubic until its two smaller roots merge, after which they cease to be real. The maximum therefore has u = v = t, w = 1 − 2t, with t ≤ 1/3, and

N = 2t(1 − 2t)(1 − 3t)².

Setting the derivative of ln N to zero,

1/t − 2/(1 − 2t) − 6/(1 − 3t) = 0.

Clearing denominators gives 24t² − 13t + 1 = 0, whose root below 1/3 is t = (13 − √73)/48 = 0.0928. There N = 0.0787 and pz/px = 2.96. The simple direction [113] has N = 0.0787 to the same digits.

**What other data can replace the fourth curve**

Measuring all components of the electric field on the three axes does not help. N is smooth and has its minimum value, zero, there, so its gradient vanishes.

Its curvature does not. At p = (p, y, 0) the terms proportional to y² are

y²(a1 + a12p² + a112p⁴ + a1112p⁶),

so the transverse stiffness is

∂²f/∂y² = 2(a1 + a12p² + a112p⁴ + a1112p⁶).

Here a1112 appears without a1122, and the other three coefficients are already known. One such stiffness at nonzero p raises the rank from 9 to 10. The need for a fourth direction is thus a statement about energy curves; energies at a small transverse displacement y from [100] also complete the rank. Their signal from a1112 shrinks as y², however, so a very small displacement needs very precise energies.

**The general procedure**

1. Choose P0 near the spontaneous polarization, so that the powers of p have comparable sizes.
2. For each data point form a row containing the ten invariants. Stack the rows into X and the energies into y.
3. Find the rank of X from its singular values. If it is below ten, identify the null vector and add data on which its polynomial is nonzero.
4. At full rank, and for equal independent errors σ, minimize |Xa − y|². Setting the gradient to zero gives XᵀXa = Xᵀy, so a = (XᵀX)⁻¹Xᵀy. Noise of covariance σ² times the identity then gives the coefficients the covariance σ²(XᵀX)⁻¹.
5. Check that the eighth-order part is positive in every direction. If it is negative in any direction, f has no lower bound.

Numerically, step 4 is better done by an orthogonal or singular-value factorization than by forming the inverse.

**The example in three dimensions**

The lower coefficients are a1 = −40, a11 = 10, a12 = 22, a111 = 4, a112 = 12 and a123 = 24 J/cm³, and a1123 = 24 J/cm³ completes the eighth order. Each curve has 13 amplitudes from p = 0.1 to 1.3. Expanding s², s³ and s⁴ shows that the potential can be regrouped as

f = −40s + 10s² + 4s³ + 2s⁴ + 2Σuv − 16N.

For instance, 2s⁴ contributes 8 to a1112 and 12 to a1122; −16N changes these to −8 and 44. The term 2Σuv favours [100] among the three axes: the curve minima are −24.00, −23.51 and −23.35 J/cm³ for [100], [110] and [111]. The term −16N favours directions between them. At p = 1 on [113], Σuv = 19/121, and

f = −24 + 0.314 − 1.259 = −24.945 J/cm³,

already below the tetragonal minimum. The full minimum is −25.14 J/cm³ at P = (8.86, 8.86, 28.55) uC/cm², a monoclinic state with Px = Py < Pz. The energy is bounded below, because the eighth-order part on the unit sphere is at least 2 − 16(0.0787) = 0.74.

A sixth-order fit to the three axis curves leaves an rms residual of 0.106 J/cm³, five times the noise, so higher order is called for. The eighth-order fit lowers it to 0.015 J/cm³, but a good residual says nothing about the null direction. A least-squares routine that returns the shortest coefficient vector fills the gap by minimizing a1112² + a1122² at fixed 2a1112 + a1122 = 28. The solution is parallel to (2, 1):

(a1112, a1122) = (28/5)(2, 1) = (11.2, 5.6).

The noisy fit gives 11.17 and 5.59. The transverse stiffness at p = (1,0,0) is then +10.3 J/cm³, whereas the generating potential has

2(−40 + 22 + 12 − 8) = −28 J/cm³.

The sign decides whether that tetragonal state resists rotation, and the shortest-vector fit gets it wrong.

The answer also depends on how the invariants are written. If N itself is used as a basis function, as in the regrouped g above, its column is zero on the axes and the shortest solution has a1112 = 0. With the generating lower coefficients the stiffness becomes 2(−40 + 22 + 12) = −12 J/cm³, an unstable tetragonal state. Two equivalent bases and the same data thus give opposite verdicts.

With [113] included, a1112 = −8.03 ± 0.23 J/cm³, or −1.22 × 10¹¹ J m¹³/C⁸, and the ground state agrees with the generating one to about 0.01 uC/cm² in each component.

For the same amplitudes and noise, the standard error of a1112 is 0.225, 0.225 and 0.223 J/cm³ with [113], [210] and [112] as fourth direction, and 0.318 with [221]. Yet N is 0.079, 0.058, 0.056 and 0.011. The error does not follow 1/N in this joint fit: that rule held the axis data fixed, whereas here their errors enter too. N still decides whether the coefficient is accessible, and how strongly an error confined to D(n) is amplified.

**Systematic errors and the real case**

The standard error covers random noise, not truncation. Suppose that, within the sampled range, the true energy also contains −8sN J/cm³, a tenth-order term invisible on the axes. (Beyond that range still higher terms must keep the energy bounded.) The eighth-order fit then shifts a1112 by −14.4 J/cm³, more than the coefficient itself. For comparison, −8s at the largest amplitude, s = 1.69, is −13.5. A term this large would be noticed, since it leaves an rms misfit of about 0.11 J/cm³, over five times the noise. One a fifth as large would leave a misfit comparable to the noise and still shift a1112 by −2.9 J/cm³, far more than its standard error. If all amplitudes are halved, with the same grid shape and absolute noise, this bias falls by a factor 4, since it scales as s, but the random error grows by 2⁸ = 256. A fitted a1112 is therefore an effective coefficient for the sampled range.

Mixing mechanical conditions is as harmful. With rough perovskite values, an electrostrictive coefficient of 0.1 m⁴/C² and a modulus of 200 GPa, the spontaneous strain at P0 is 0.1 × 0.3² = 0.9 %. Suppressing it costs about ½ × 200 GPa × 0.009² = 8.1 J/cm³. If this cost, growing as p⁴, enters the [113] curve alone, a1112 shifts by about +37 J/cm³. The estimate is on the high side, because it uses a single strain and modulus. Rough full tensors for BaTiO3 or PbTiO3 give a cost at P0 of about 3 J/cm³ along [113] (roughly 2.7 to 3.7, depending on the parameter set), which scales the shift to roughly +12 to +17 J/cm³, still larger in size than the coefficient. At this noise level an inconsistency of such size does not stay hidden: the joint fit leaves an rms misfit of about 1.15 J/cm³ for a cost of 8.1 J/cm³ and 0.43 J/cm³ for a cost of 3 J/cm³, twenty or more times the noise. A separate radial fit of the fourth curve locates the fault, since the axes already predict A, B and C for it; here the mismatch in B has a standard error of about 0.4 J/cm³.

The polarization and the well depth of 10 meV per cell (edge 0.4 nm) are in the rough range of perovskite ferroelectrics; the coefficients are round model values, not those of a particular material. The monoclinic state gains 1.14 J/cm³ over the tetragonal one, only 0.45 meV per cell, so small energy errors matter. The assumed noise, 0.008 meV per cell, demands tightly converged calculations. At p = 1.3 on [100] the field that balances P is 5.8 MV/cm, around or above the rough breakdown range of many films. Nor would this field hold P on the axis: the transverse stiffness there is 2(−40 + 37.2 + 34.3 − 38.6) = −14 J/cm³, so P would tilt away. Such curves are therefore better suited to calculations with constrained polarization than to measurement. Holding P along [113] at p = 1 also takes a transverse field of 0.03 MV/cm beside a parallel one of −0.29 MV/cm; a field applied along [113] would not keep P on that line.

The 1.25 MV/cm found here for uniform reversal with P confined to the [100] line does not predict the switching field of a real film, where domains can form and P can rotate. A substrate also breaks the cubic symmetry assumed throughout. At 300 K, kT is 26 meV, larger than the well depth per cell. Cells do not fluctuate independently, so this ratio gives no transition temperature, but it warns that coefficients fitted to static energies are not room-temperature free-energy coefficients. The remaining fitted values are in the numerical output.

Computed values

```
invariants at orders 2,4,6,8: [1 2 3 4]
sixth order, 3 axes: rank 6 of 6 (2 shared amplitudes: 5)
eighth order, 3 axes: rank 9 of 10
eighth order, axes + [113]: rank 10 (3 amplitudes: 9)
eighth order, axes + one transverse stiffness: rank 10
null vector (a1111,a1112,a1122,a1123): [0, 1, -2, 0]
determinant / N = 1/432; directions tested: 83
best t = 0.09283, pz/px = 2.962, N max = 0.07871
P0 = 30 uC/cm2, cell edge = 0.4 nm, noise = 0.02 J/cm3
amplitudes per curve: 13, p = 0.1 to 1.3
1 J/cm3 = 0.3995 meV per cell
coefficient: true, fit with [113], standard error, min-norm 3 axes (J/cm3)
  a1       -40.0   -39.993    0.051   -39.988
  a11       10.0     9.927    0.181     9.958
  a12       22.0    21.866    0.412    21.862
  a111       4.0     4.096    0.202     4.041
  a112      12.0    12.161    0.577    12.092
  a123      24.0    25.868    1.770    25.819
  a1111      2.0     1.968    0.067     1.990
  a1112     -8.0    -8.032    0.225    11.174
  a1122     44.0    43.844    0.393     5.587
  a1123     24.0    23.013    1.007    23.096
fitted a1112 in SI = -1.224e+11 J m^13/C^8
rms residual: 3 axes 8th 0.0151, 3 axes 6th 0.1063, with [113] 0.0154 J/cm3
fourth direction (1, 1, 3): N = 0.07868, error of a1112 = 0.225 J/cm3
fourth direction (2, 1, 0): N = 0.05760, error of a1112 = 0.225 J/cm3
fourth direction (1, 1, 2): N = 0.05556, error of a1112 = 0.223 J/cm3
fourth direction (2, 2, 1): N = 0.01097, error of a1112 = 0.318 J/cm3
true curve (1, 0, 0): minimum -24.000 J/cm3 at 30.00 uC/cm2
true curve (1, 1, 0): minimum -23.507 J/cm3 at 29.78 uC/cm2
true curve (1, 1, 1): minimum -23.346 J/cm3 at 29.71 uC/cm2
true curve (1, 1, 3): minimum -25.123 J/cm3 at 31.17 uC/cm2
ground state, true: P = (8.86, 8.86, 28.55) uC/cm2, f = -25.138 J/cm3
ground state, fit with [113]: P = (8.85, 8.85, 28.54) uC/cm2, f = -25.138 J/cm3
ground state, min-norm 3 axes: P = (0.00, 0.00, 30.00) uC/cm2, f = -24.000 J/cm3
transverse stiffness at p=(1,0,0): true -28.00, min-norm 10.28 J/cm3
field on [113] at p=1: parallel -0.2938, transverse 0.0325 MV/cm
[100] intrinsic switching field 1.248 MV/cm; field at largest p 5.78 MV/cm
tenth-order term -8 J/cm3 * s*N shifts a1112 by -14.41 J/cm3
rough Q = 0.1 m4/C2, C = 200 GPa: strain 0.90 %, elastic energy 8.10 J/cm3
[113] clamped, axes free: a1112 shifts by 36.8 J/cm3
well depth 10.04 meV per cell; kT at 300 K = 25.85 meV
```
